# The silicon dangling-bond level in a tetrahedral bond-orbital model

A silicon atom at the edge of a dielectric film, or inside one at a point where the network is imperfect, may have only three neighbours instead of four. The orbital that would have formed the fourth bond is then left without a partner. If its energy lies between the filled and the empty bands, it may act as a trap by taking up or releasing an electron. Which of the two is possible also depends on the repulsion between electrons on the orbital, which is left out here. To place this level in a band diagram one needs its energy on the same scale as the bands. A simple model that gives both is built from atomic orbital energies and one coupling per bond.

Let each atom carry one s orbital of energy $E_s$ and three p orbitals of energy $E_p>E_s$, and let all orbitals in the solid be orthonormal. The four neighbours lie along unit vectors $\mathbf n_0,\dots,\mathbf n_3$ pointing to the corners of a regular tetrahedron. By symmetry these vectors add to zero, and any two different ones have the same scalar product $c$. Multiplying the sum by one of them gives $0=1+3c$, so $c=-1/3$.

A hybrid pointing along $\mathbf n_i$ has the form

$$|h_i\rangle=a|s\rangle+b|p_{\mathbf n_i}\rangle ,\qquad a^2+b^2=1,$$

where $|p_{\mathbf n_i}\rangle$ is the p orbital along $\mathbf n_i$. Two p orbitals along different directions overlap by the scalar product of the directions, so for $i\neq j$

$$\langle h_i|h_j\rangle=a^2+b^2\,\mathbf n_i\cdot\mathbf n_j=a^2-\tfrac13b^2 .$$

Setting this to zero gives $b^2=3a^2$, and normalization then gives $a^2=1/4$, $b^2=3/4$. Each hybrid is one quarter s and three quarters p.

The on-site Hamiltonian is diagonal in s and p, with the same energy for every p direction. Its matrix elements between hybrids are therefore

$$\langle h_i|H|h_i\rangle=a^2E_s+b^2E_p=\frac{E_s+3E_p}{4}\equiv E_h ,$$

$$\langle h_i|H|h_j\rangle=a^2E_s-\tfrac13b^2E_p=\frac{E_s-E_p}{4}\equiv V_1\qquad(i\neq j).$$

The second element is negative. It is present because a hybrid is not an eigenstate of the free atom: an electron placed in one hybrid would move among all four. The two constants contain the atomic levels again, since $E_h+3V_1=E_s$ and $E_h-V_1=E_p$.

Between atoms, keep one coupling: that of the two hybrids facing each other in a bond. With their positive lobes facing, it is written $-V_2$ with $V_2>0$. The minimal bond-orbital model makes one further simplification and drops $V_1$. The solid then falls apart into independent bonds, each described by

$$\begin{pmatrix}E_h&-V_2\\-V_2&E_h\end{pmatrix}.$$

The sum of the two hybrids has energy $E_h-V_2$ and the difference has energy $E_h+V_2$. Breaking the bond means setting its coupling to zero while the atoms stay in place. The matrix becomes $E_h$ times the unit matrix, and nothing else in the solid has changed. In this model each of the two dangling orbitals therefore has the energy

$$E_{\rm db}=E_h=\frac{E_s+3E_p}{4},$$

midway between the bonding and antibonding levels. The bond held two electrons at $E_h-V_2$; after the cut there are two electrons at $E_h$, one on each atom in the neutral state. The sum of one-electron energies has risen by $2E_h-2(E_h-V_2)=2V_2$.

For a numerical case take the round parameters $E_s=-12$ eV, $E_p=-8$ eV and $V_2=5$ eV, which are not meant to represent a particular material. Then

$$E_h=\frac{-12+3(-8)}{4}=-9\ \text{eV},\qquad V_1=\frac{-12+8}{4}=-1\ \text{eV}.$$

The bond levels are $-14$ and $-4$ eV, the dangling level is $-9$ eV, and the cut costs 10 eV. Diagonalizing a periodic diamond cell of 32 bonds with one bond cut gives these levels, with two states at $-9$ eV, as the numerical output shows.

In a dielectric the silicon atom is often bonded to a different element. Suppose the partner orbital has energy $E_x$, and define $\bar E=(E_h+E_x)/2$ and $\Delta=(E_h-E_x)/2$. The diagonal elements of the bond matrix are now $\bar E\pm\Delta$, and its levels follow from $(E-\bar E)^2-\Delta^2=V_2^2$:

$$E=\bar E\pm\sqrt{V_2^2+\Delta^2}.$$

After the cut the silicon orbital is at $E_h=\bar E+\Delta$ and the partner orbital at $E_x=\bar E-\Delta$. Both still lie between the bond levels, because the square root exceeds $|\Delta|$, but neither is at the midpoint. For a more electronegative partner, $E_x<E_h$, the silicon dangling level lies in the upper half of the interval. With $V_1$ dropped, the silicon level is fixed by the silicon atom alone, while the bond levels around it depend on the host. The interval between the bond levels is not the gap of a real oxide: in SiO$_2$ the top of the valence band comes from non-bonding oxygen p orbitals, which this model does not contain. The rest of the discussion returns to equal atoms.

The weak point of the argument is the neglect of $V_1$, which is not small compared with the energies of interest. With $V_1$ restored, the Hamiltonian acts on the dangling hybrid as

$$H|h_0\rangle=E_h|h_0\rangle+V_1\big(|h_1\rangle+|h_2\rangle+|h_3\rangle\big).$$

The mean energy of $|h_0\rangle$ is still $E_h$, but $|h_0\rangle$ is no longer an eigenstate, and it has to be asked whether a level remains at $E_h$.

Perturbation theory gives a first indication. Each back hybrid $|h_j\rangle$ is an equal mixture of the bonding and antibonding states of its bond, so the dangling hybrid couples to each of these with a squared matrix element $V_1^2/2$. The energy denominators are $E_h-(E_h-V_2)=V_2$ and $E_h-(E_h+V_2)=-V_2$. The second-order shift from three back bonds is

$$3\,\frac{V_1^2}{2}\left(\frac1{V_2}-\frac1{V_2}\right)=0 .$$

The bonding states push the level up as much as the antibonding states push it down.

This balance needs equal atoms. If the back bonds lead to partners at $E_x$, let $R=\sqrt{V_2^2+\Delta^2}$ with $\Delta=(E_h-E_x)/2$ as before. The back hybrid then has the weights $(1\pm\Delta/R)/2$ in the levels $\bar E\pm R$, the denominators are $\Delta\mp R$, and the second-order shift becomes

$$3V_1^2\left[\frac{1+\Delta/R}{2(\Delta-R)}+\frac{1-\Delta/R}{2(\Delta+R)}\right]=-\frac{6V_1^2\Delta}{V_2^2}.$$

With the round parameters above and $E_x=-11$ eV this is $-0.24$ eV. In a polar host the silicon level is therefore not held at $E_h$. What follows is for equal atoms.

Before going further one must know where the bands are, since they too depend on $V_1$. Write $H=M+B$, where $M$ contains the on-site terms and $B$ the bond couplings. The eigenvalues of $M$ are $E_s$ and $E_p$, so the mean value of $M$ in any normalized state lies between them. The minimum-maximum principle for ordered eigenvalues then gives

$$\lambda_k(B)+E_s\le\lambda_k(H)\le\lambda_k(B)+E_p .$$

For a crystal with $N$ bonds, $B$ has $N$ eigenvalues $-V_2$ and $N$ eigenvalues $+V_2$. The lower half of the spectrum of $H$ thus lies at or below $E_p-V_2$, and the upper half at or above $E_s+V_2$.

Both limits are reached in diamond. Put the same p orbital on every atom, with opposite signs on the two sublattices. Facing hybrids point in opposite directions, so the two signs combine to give them equal amplitudes. Every bond is then bonding, and the state has energy $E_p-V_2$. Next put an s orbital on every atom, again with opposite signs on the two sublattices. Now facing hybrids have opposite amplitudes, every bond is antibonding, and the energy is $E_s+V_2$. Provided $2V_2>E_p-E_s=4|V_1|$, there is a gap, with edges

$$E_v=E_p-V_2=E_h-(V_2-|V_1|),\qquad E_c=E_s+V_2=E_h+(V_2-3|V_1|).$$

In the example these are $-13$ and $-7$ eV. The hybrid energy lies 4 eV above the valence edge and 2 eV below the conduction edge. It is no longer at midgap, which is at $-10$ eV, because the s-like conduction edge has moved down by $3|V_1|$ while the p-like valence edge has moved up by $|V_1|$.

The expression for $E_c$ also shows when the hybrid energy leaves the gap. The energy $E_h$ lies in the gap only if

$$V_2>3|V_1| .$$

With the same atomic energies but $V_2=2.5$ eV, the edges are at $-10.5$ and $-9.5$ eV. A gap of 1 eV remains, but $E_h=-9$ eV lies 0.5 eV above the conduction edge. A state placed there would be degenerate with band states or close to them, and the hybrid energy can't be read as a trap level in the gap.

The same inequality limits the number of defect levels. After one cut, $B$ has $N-1$ eigenvalues $-V_2$, two eigenvalues zero and $N-1$ eigenvalues $+V_2$. The two middle levels of $H$ therefore lie between $E_s$ and $E_p$, and all others stay outside the gap. This is a coarse bracket, $-12$ to $-8$ eV in the example, but it lies wholly within the gap from $-13$ to $-7$ eV, so the cut produces two gap levels here.

Their positions follow from the eigenvalue equation. Let $c_i$ be the amplitude on hybrid $i$ of some atom, and $c_{\bar i}$ the amplitude on the hybrid facing it. Then

$$(E-E_h)\,c_i=V_1\sum_{j\ne i}c_j-V_2\,c_{\bar i},$$

where the sum runs over the other hybrids of the same atom, and the last term is absent for a dangling hybrid.

Consider first a network without closed rings, and look for a solution at $E=E_h$. Give the dangling hybrid the amplitude $c_0=1$ and its three back hybrids the amplitude zero. The equation for the dangling hybrid reads $0=V_1(0+0+0)$ and is satisfied. The equation for a back hybrid reads

$$0=V_1c_0-V_2c_{\bar i}\quad\Rightarrow\quad c_{\bar i}=\frac{V_1}{V_2}\,c_0 .$$

The facing hybrid on the next atom must therefore carry the amplitude $V_1/V_2$. On that atom set the other three hybrids to zero. The equation of the facing hybrid is satisfied, since it sees three zeros on its own atom and a zero across the bond. Each of the other three is in the same position as a back hybrid of the first atom, and demands an amplitude $(V_1/V_2)^2$ across its own bond. The construction continues outward. Because there are no rings, no atom is reached twice and no two demands conflict.

The dangling level is thus at $E_h$ on such a network even with $V_1$ present. The state does spread: after $n$ bonds there are $3^n$ hybrids with amplitude $(V_1/V_2)^n$, so the weight on the dangling hybrid is

$$w=\left[\sum_{n}\left(\frac{3V_1^2}{V_2^2}\right)^{n}\right]^{-1}\;\longrightarrow\;1-\frac{3V_1^2}{V_2^2}\qquad\text{(infinite tree)},$$

where the limit requires $3V_1^2<V_2^2$; otherwise the sum diverges and the state cannot be normalized. In the example the ratio is $3/25=0.12$, and the weight is $0.88$. A finite tree must be closed suitably. If each outer hybrid is bonded through $-V_2$ to a single orbital at $E_h$, the last equations hold as well, because each end orbital sees a zero across its bond. Diagonalizing such a tree of 727 orbitals gives a level at $-9$ eV with weight 0.88 on the dangling hybrid.

Diamond has rings, and there the construction breaks down. When two branches meet on one atom, they bring nonzero amplitudes to two of its hybrids. Each of these then acts through $V_1$ on the other, whose equation is no longer satisfied by a zero across the bond. The shift from $E_h$ must come from this conflict.

To find it, eliminate all orbitals except the two dangling hybrids $d$ and $d'$. Let $\varepsilon=E-E_h$, let $P$ denote the pair and $Q$ the rest. The pair has no direct coupling, so

$$\varepsilon c_P=H_{PQ}c_Q,\qquad \varepsilon c_Q=H_{QP}c_P+(K-V_2S)c_Q .$$

Here $K$ contains the couplings $V_1$ within $Q$, and $S$ exchanges the two hybrids of each intact bond, so that $S^2=1$. Solving the second equation for $c_Q$ and inserting it in the first gives

$$\varepsilon c_P=W(\varepsilon)c_P,\qquad W(\varepsilon)=H_{PQ}\,(\varepsilon+V_2S-K)^{-1}H_{QP}.$$

At $\varepsilon=0$ the inverse can be expanded in $K$:

$$(V_2S-K)^{-1}=\frac{S}{V_2}+\frac{SKS}{V_2^2}+\frac{SKSKS}{V_2^3}+\dots$$

The series converges for $3|V_1|<V_2$, because no eigenvalue of $K$ exceeds $3|V_1|$ in magnitude. This is the condition for $E_h$ to lie in the gap.

Each term of $W(0)$ describes a walk. The walker starts on a dangling hybrid, turns to another hybrid of the same atom (factor $V_1$), crosses a bond (factor $1/V_2$), turns again, and so on, and ends with a turn onto a dangling hybrid. A walk over $m$ bonds contributes $V_1^{m+1}/V_2^m$. Since each turn leads to a different hybrid, the walker never goes straight back through the bond it has just crossed. It can return to its starting atom, or reach the other side of the cut, only by way of a ring.

The shortest rings can be counted directly. Let $\mathbf d_i$ be the four bond vectors seen from the first sublattice. A closed walk takes steps $+\mathbf d_i,-\mathbf d_j,+\mathbf d_k,\dots$ in alternation. The only linear relation among the four vectors is that their sum vanishes, and there are as many plus steps as minus steps, so the labels of the plus steps must be the same set, repetitions included, as those of the minus steps. Consecutive labels must differ.

For four steps $i,j,k,l$ the set $\{i,k\}$ must equal $\{j,l\}$. Since $j\ne i$, this requires $j=k$, which is forbidden. For six steps, let the walk leave by bond 1 and return by bond 2, with labels $1,j,k,l,m,2$. The label 2 must occur among $k,m$, and $m\neq2$, so $k=2$. The label 1 must occur among $j,l$, and $j\neq1$, so $l=1$. What remains is $m=j$, where $j$ differs from 1 and 2. There are two choices, hence two six-membered rings for each pair of bonds. A return by bond 1 itself is impossible in six steps: the labels $1,j,k,l,m,1$ would require the set $\{k,m\}$ to equal $\{j,l\}$, and since $k\neq j$ this means $k=l$, which is forbidden.

A walk returning to $d$ leaves by one of three back bonds and comes back by one of the other two, which gives $3\times2\times2=12$ walks over six bonds. A walk from $d$ to $d'$ follows a ring that contained the cut bond, over its five remaining bonds. The first step has three choices, with two rings each, which gives 6 walks. To leading order

$$W_{dd}=\frac{12V_1^7}{V_2^6},\qquad W_{dd'}=\frac{6V_1^6}{V_2^5}.$$

The two dangling hybrids are equivalent, so the eigenvectors of $W$ are their sum and difference, and

$$E_\pm\simeq E_h+\frac{12V_1^7}{V_2^6}\pm\frac{6V_1^6}{V_2^5}.$$

The second term is the leading shift of the mean of the two levels, and the third is the leading half-splitting. The mean moves down because $V_1^7$ is negative. Diagonalization of diamond cells at small $|V_1|/V_2$, extrapolated to zero, tests both coefficients: the ratios of computed to predicted shift and half-splitting come out as 0.9999 each.

In the example the formula gives

$$\frac{12(-1)^7}{5^6}\ \text{eV}=-0.768\ \text{meV},\qquad \frac{6(-1)^6}{5^5}\ \text{eV}=1.92\ \text{meV}.$$

A cell of 432 atoms with one cut bond gives a mean shift of $-0.861$ meV and a half-splitting of 1.90 meV. The corresponding values for 250 atoms differ from these by about 0.4 per cent. The computed shift is thus 12 per cent larger in magnitude than its leading term, while the half-splitting is 1 per cent smaller than its own.

Two corrections compete here. Longer walks enlarge both quantities, since the number of bonds is even for every returning walk and odd for every crossing one, so that all terms of a series have the same sign. The energy dependence of $W$ reduces both. Its leading slope is $-3V_1^2/V_2^2=-0.12$, from the three walks that step to a back hybrid, across the bond, back again and home, which are allowed once $\varepsilon\neq0$. Higher orders steepen it: the weight on the dangling hybrid is $w=1/(1-dW/d\varepsilon)$, so the tree value $w=0.88$ corresponds to a slope of $1-1/w=-0.136$. The equation $\varepsilon\simeq W(0)-0.136\,\varepsilon$ then divides $W(0)$ by about 1.14. For the splitting the two effects nearly cancel; for the shift the longer walks prevail.

Both levels stay within 3 meV of the hybrid energy, although $|V_1|$ is 1 eV. The reason is the high power of $V_1/V_2$: six-membered rings are the first to contribute. The same power makes the protection fade quickly. At fixed $V_2$, raising $|V_1|$ by half multiplies the leading splitting by $1.5^6\approx11$, and at that ratio of 0.3 the higher terms add to it, so that the lower level lies several tens of millielectronvolts below $E_h$. Common tight-binding parameter sets for silicon give $|V_1|/V_2$ of about 0.3 to 0.4, close to or beyond the limit $1/3$. The millielectronvolt scale of the example therefore does not carry over to silicon, where $E_h$ may even fall inside the conduction band of this model.

These few millielectronvolts measure how far $V_1$ moves the dangling level in a model crystal of equal atoms, not the accuracy of the model for a real defect. Further couplings between neighbours, overlap of the orbitals and the repulsion between two electrons on one dangling orbital are all left out. So is the motion of the atom. Two simple geometries show how it changes the energy of the dangling orbital. If the atom sinks into the plane of its three neighbours, the back bonds use the s orbital and the two in-plane p orbitals, and the dangling orbital is the remaining p orbital at $E_p$. If it moves outward until the back bonds are at right angles, they use the three p orbitals, and the dangling orbital is the s orbital at $E_s$. In the example the orbital energy goes from $-9$ eV up to $-8$ eV in the first case and down to $-12$ eV in the second. The value $(E_s+3E_p)/4$ belongs to the ideal tetrahedral angle, and a change of that angle can move the level far more than the rings do.

## Numbers as computed

```
E_s = -12.00 eV, E_p = -8.00 eV, V2 = 5.00 eV
hybrid energy E_h = -9.0000 eV
on-site coupling V1 = -1.0000 eV
|V1|/V2 = 0.2000
Minimal model, V1 dropped:
number of bonds before the cut = 32
bonding level = -14.0000 eV
two dangling levels = -9.0000, -9.0000 eV
antibonding level = -4.0000 eV
energy cost of the cut = 10.0000 eV
Uncut crystal, V1 kept:
valence top = -13.0000 eV
conduction bottom = -7.0000 eV
weak-bond case V2 = 2.50 eV:
  valence top = -10.5000 eV
  conduction bottom = -9.5000 eV
Ring-free network, V1 kept:
orbitals in the tree = 727
dangling level = -9.000000 eV
weight on dangling hybrid = 0.880003
weight for infinite tree = 0.880000
Diamond crystal with one cut bond, V1 kept:
returning walks over 6 bonds = 12
crossing walks over 5 bonds = 6
small-V1 limit, shift/formula = 0.9999
small-V1 limit, half-splitting/formula = 0.9999
cell with 250 atoms:
  levels = -9.002771, -8.998958 eV
  mean shift from E_h = -0.8645 meV
  half-splitting = 1.9060 meV
cell with 432 atoms:
  levels = -9.002760, -8.998963 eV
  mean shift from E_h = -0.8611 meV
  half-splitting = 1.8986 meV
leading formula, mean shift = -0.7680 meV
leading formula, half-splitting = 1.9200 meV
```
